# A failing check and its repair

Subject: Damage energy of a 100 keV silicon recoil in silicon.

```python
"""
Damage energy of a 100 keV silicon recoil in silicon.

Result under test: Robinson's fit T_dam = E / (1 + k g(eps)) gives about 49 keV,
and it agrees with a direct solution of Lindhard's energy-partition equation.

E      starting energy of the recoil          E_L  Lindhard energy unit
eps    reduced energy E/E_L                   k    reduced electronic stopping factor
g      Robinson's fitted function             a    Thomas-Fermi screening length
nu     damage energy in units of E_L          s    eps**(1/6)
lost   fraction of eps given to electrons, 1 - nu/eps
f      analytic approximation to the reduced Thomas-Fermi scattering function
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import beta

# Inputs
Z = 14
A = 28.0855
energy = 100e3                  # eV
threshold = 15.0                # eV, rough displacement threshold
fluence = 1e14                  # cm^-2, round value
lattice_nm = 0.543              # nm, rough cubic cell edge, 8 atoms per cell
temperature = 300.0             # K

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
mass = A * const.atomic_mass / const.m_e
density = 8 / lattice_nm**3     # atoms per nm^3

# Robinson's published constants for equal atoms
E_L = 30.724 * Z**2 * np.sqrt(2 * Z**(2 / 3)) * 2
k = 0.1337 * Z**(1 / 6) * np.sqrt(Z / A)


def g_terms(eps):
    return np.array([3.4008 * eps**(1 / 6), 0.40244 * eps**0.75, eps])


def robinson(E, factor=k):
    return E / (1 + factor * g_terms(E / E_L).sum())


# The same constants from screening length and electronic stopping
a = (9 * np.pi**2 / 128)**(1 / 3) / np.sqrt(2 * Z**(2 / 3))
E_L_physical = 2 * Z**2 / a * hartree
speed = np.sqrt(2 * energy / hartree / mass)
S_e = 8 * np.pi * Z**(7 / 6) / 2**1.5 * speed
k_physical = (S_e / (np.pi * a**2 * E_L_physical / hartree)
              / np.sqrt(energy / E_L_physical))
assert abs(E_L_physical / E_L - 1) < 1e-3   # rounding of published prefactor
assert abs(k_physical / k - 1) < 1e-3

LAMBDA = 1.309


def f(x):
    return LAMBDA * x**(1 / 3) / (1 + (2 * LAMBDA * x**(4 / 3))**(2 / 3))**1.5


# Chebyshev collocation for the lost fraction, written as s times a polynomial
S_MAX = 6.0**(1 / 6)


def basis(s, size):
    s = np.asarray(s, dtype=float)
    return s[..., None] * cheb.chebvander(2 * s / S_MAX - 1, size - 1)


def solve(factor, size=32, recoils_ionize=True, cutoff=None):
    """Coefficients of the lost fraction from the energy balance."""
    nodes = S_MAX * (1 + np.cos(np.pi * (np.arange(size) + 0.5) / size)) / 2
    x, w = np.polynomial.legendre.leggauss(60)
    top = 0.5**(1 / 6)
    v, w = top * (x + 1) / 2, top * w / 2
    # u is the transferred energy fraction; each half has its own variable
    u = np.concatenate([v**6, 1 - v**6])
    rest = np.concatenate([1 - v**6, v**6])
    du = np.tile(6 * v**5 * w, 2)
    derivative = cheb.chebder(np.eye(size))
    matrix, rhs = np.empty((size, size)), np.empty(size)
    for i, s in enumerate(nodes):
        eps = s**6
        value = basis(s, size)
        z = 2 * s / S_MAX - 1
        slope = value / s + s * 2 / S_MAX * cheb.chebval(z, derivative)
        change = value - rest[:, None] * basis(s * rest**(1 / 6), size)
        if recoils_ionize:
            change = change - u[:, None] * basis(s * u**(1 / 6), size)
        collisions = (f(eps * np.sqrt(u)) / (2 * u**1.5) * du) @ change
        drag = factor * s**3
        if cutoff is not None:
            drag *= -np.expm1(-eps / cutoff)
        matrix[i] = (drag * (value + s * slope / 6) + collisions) / s**3
        rhs[i] = drag / s**3
    return np.linalg.solve(matrix, rhs)


def damage(E, coefficients):
    s = (E / E_L)**(1 / 6)
    return E * (1 - float(basis(s, len(coefficients)) @ coefficients))


full = solve(k)
T_full = damage(energy, full)
assert abs(damage(energy, solve(k, 24)) / T_full - 1) < 1e-4

# Put the solution back into the balance in its original variable t
eps0 = energy / E_L


def nu(eps):
    return damage(eps * E_L, full) / E_L


def gain(log_t):
    t = np.exp(log_t)
    return (f(np.sqrt(t)) / (2 * np.sqrt(t))
            * (nu(eps0 - t / eps0) + nu(t / eps0) - nu(eps0)))


right = quad(gain, np.log(1e-9), np.log(eps0**2 * (1 - 1e-12)),
             limit=200, epsabs=1e-8, epsrel=1e-7)[0]
step = 1e-4
left = k * np.sqrt(eps0) * (nu(eps0 + step) - nu(eps0 - step)) / (2 * step)
assert abs(left - right) < 1e-4 * abs(left) + 1e-5

# Low-energy coefficient: closed form against the collocation solution
I_low = 3.5 * beta(2 / 3, 7 / 6) - 3 - 6 / 5
C_low = 2 / (LAMBDA * I_low)
C_numeric = cheb.chebval(-1.0, full) / k
assert abs(C_numeric / C_low - 1) < 1e-3
assert abs(C_low / 3.4008 - 1) < 0.10      # fit is global, not a limit formula

# Robinson's fit against the integral equation; a fit of few-percent quality
test_energies = [1e3, 1e4, 1e5, 2e5]
comparison = [(E, robinson(E), damage(E, full)) for E in test_energies]
for E, fitted, solved in comparison:
    assert abs(fitted / solved - 1) < 0.10

T_dam = robinson(energy)
assert abs(T_dam - 49e3) < 500

# Electronic losses of the secondary recoils lower the damage energy
T_first_only = damage(energy, solve(k, recoils_ionize=False))
assert T_first_only > T_full

# Suppressed electronic stopping of slow recoils raises it
T_cut = damage(energy, solve(k, 70, cutoff=threshold / E_L))
T_cut_check = damage(energy, solve(k, 50, cutoff=threshold / E_L))
assert abs(T_cut_check / T_cut - 1) < 2e-3
assert T_cut > T_full


# Stopping powers, path length and damage density
def nuclear(eps):
    return quad(f, 0, eps)[0] / eps


area = np.pi * (a * bohr_nm)**2
to_eV_nm = density * area * E_L
path = quad(lambda e: 1 / (nuclear(e) + k * np.sqrt(e)), 0, eps0)[0]
path /= density * area
per_atom = fluence * 1e-14 * T_dam / (density * path)
pairs = 0.8 * T_dam / (2 * threshold)
terms = g_terms(eps0)

print(f"Atomic number Z: {Z}; atomic mass A: {A} u")
print(f"Recoil energy E: {energy:.0f} eV")
print(f"Screening length a: {a * bohr_nm:.5f} nm")
print(f"E_L, Robinson constants: {E_L:.0f} eV")
print(f"E_L, from screening length: {E_L_physical:.0f} eV")
print(f"k, Robinson constants: {k:.5f}")
print(f"k, from electronic stopping: {k_physical:.5f}")
print(f"Reduced energy eps: {eps0:.4f}")
print(f"g term with eps^(1/6): {terms[0]:.4f}")
print(f"g term with eps^(3/4): {terms[1]:.4f}")
print(f"g term linear in eps: {terms[2]:.4f}")
print(f"g total: {terms.sum():.4f}; k g: {k * terms.sum():.4f}")
print(f"Damage energy, Robinson: {T_dam:.0f} eV = {T_dam / 1e3:.1f} keV")
print(f"Energy to electrons, Robinson: {energy - T_dam:.0f} eV")
print(f"Damage fraction, Robinson: {T_dam / energy:.4f}")
print(f"Low-energy integral I: {I_low:.4f}")
print(f"Low-energy coefficient C, closed form: {C_low:.4f}")
print(f"Low-energy coefficient C, collocation: {C_numeric:.4f}")
print(f"Balance at 100 keV, left: {left:.6f}; right: {right:.6f}")
for E, fitted, solved in comparison:
    print(f"E = {E:.0f} eV: fit {fitted:.0f} eV, equation {solved:.0f} eV, "
          f"fit error {100 * (fitted / solved - 1):+.1f} %")
print(f"Equation, recoils lose nothing to electrons: {T_first_only:.0f} eV")
print(f"Equation, slow-recoil cutoff at {threshold:.0f} eV: {T_cut:.0f} eV")
print(f"Change due to that cutoff: {100 * (T_cut / T_full - 1):+.1f} %")
print(f"Fit with k lowered 20 %: {robinson(energy, 0.8 * k):.0f} eV")
print(f"Fit with k raised 20 %: {robinson(energy, 1.2 * k):.0f} eV")
print(f"Ion speed: {speed:.3f} atomic units")
print(f"Thomas-Fermi speed Z^(2/3): {Z**(2 / 3):.3f} atomic units")
print(f"Cell edge: {lattice_nm} nm; atom density: {density:.2f} nm^-3")
print(f"Nuclear stopping at E: {nuclear(eps0) * to_eV_nm:.0f} eV/nm")
print(f"Electronic stopping at E: {k * np.sqrt(eps0) * to_eV_nm:.0f} eV/nm")
print(f"Total path length: {path:.0f} nm")
print(f"Fluence: {fluence:.1e} cm^-2")
print(f"Mean damage energy over path depth: {per_atom:.2f} eV/atom")
print(f"Displacement threshold (rough): {threshold:.0f} eV")
print(f"Nominal displacements per ion: {pairs:.0f}")
print(f"Thermal energy at {temperature:.0f} K: "
      f"{const.k * temperature / const.e:.4f} eV")
print("all assertions hold")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 108, in <module>
    T_full = damage(energy, full)
             ^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 104, in damage
    return E * (1 - float(basis(s, len(coefficients)) @ coefficients))
                    ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
TypeError: only 0-dimensional arrays can be converted to Python scalars
```

Likely cause: The fault was in the program, not in the physics: numpy's `chebvander` turns a single number into a one-row array, so `basis` returned a one-row matrix for a single energy, and the result could not be converted to a plain number. `basis` now gives its result the shape of its input plus one axis for the polynomials. No formula, tested quantity or tolerance is changed; the first run stopped before the tests of the integral equation, so only the run after the change carries them out.

The change:

```diff
@@ -67,6 +67,8 @@
 
 def basis(s, size):
+    """Basis values; shape is that of s plus one axis for the polynomials."""
     s = np.asarray(s, dtype=float)
-    return s[..., None] * cheb.chebvander(2 * s / S_MAX - 1, size - 1)
+    polynomials = cheb.chebvander(2 * s / S_MAX - 1, size - 1)
+    return s[..., None] * polynomials.reshape(s.shape + (size,))
 
 
```

Output now:

```
Atomic number Z: 14; atomic mass A: 28.0855 u
Recoil energy E: 100000 eV
Screening length a: 0.01375 nm
E_L, Robinson constants: 41051 eV
E_L, from screening length: 41066 eV
k, Robinson constants: 0.14655
k, from electronic stopping: 0.14659
Reduced energy eps: 2.4360
g term with eps^(1/6): 3.9448
g term with eps^(3/4): 0.7847
g term linear in eps: 2.4360
g total: 7.1655; k g: 1.0501
Damage energy, Robinson: 48778 eV = 48.8 keV
Energy to electrons, Robinson: 51222 eV
Damage fraction, Robinson: 0.4878
Low-energy integral I: 0.4742
Low-energy coefficient C, closed form: 3.2218
Low-energy coefficient C, collocation: 3.2218
Balance at 100 keV, left: 0.078414; right: 0.078414
E = 1000 eV: fit 784 eV, equation 781 eV, fit error +0.4 %
E = 10000 eV: fit 6897 eV, equation 6843 eV, fit error +0.8 %
E = 100000 eV: fit 48778 eV, equation 47633 eV, fit error +2.4 %
E = 200000 eV: fit 78239 eV, equation 75317 eV, fit error +3.9 %
Equation, recoils lose nothing to electrons: 67439 eV
Equation, slow-recoil cutoff at 15 eV: 52527 eV
Change due to that cutoff: +10.3 %
Fit with k lowered 20 %: 54346 eV
Fit with k raised 20 %: 44246 eV
Ion speed: 0.379 atomic units
Thomas-Fermi speed Z^(2/3): 5.809 atomic units
Cell edge: 0.543 nm; atom density: 49.97 nm^-3
Nuclear stopping at E: 318 eV/nm
Electronic stopping at E: 278 eV/nm
Total path length: 170 nm
Fluence: 1.0e+14 cm^-2
Mean damage energy over path depth: 5.73 eV/atom
Displacement threshold (rough): 15 eV
Nominal displacements per ion: 1301
Thermal energy at 300 K: 0.0259 eV
all assertions hold
```
